**Optimum electron probe: Cs to one quarter, wavelength to three quarters**

The program tests the minimum probe diameter d_min = 2·3^(−3/8) a^(3/4) b^(1/4) Cs^(1/4) λ^(3/4), where λ is the electron wavelength, Cs the spherical-aberration coefficient, and a = 0.610 and b = 1/2 the diffraction and spherical blur coefficients. It asserts that both coefficients agree with direct calculations, and that numerical minimisation over the aperture semi-angle reproduces the formulas for the optimum. A separate wave-optical search over aperture and defocus finds the smallest diameter holding half the current; its fitted exponents are 0.2500 for Cs and 0.7500 for λ. For 20 keV and Cs = 2 mm, the quadrature rule gives 0.82 nm at 7.4 mrad, while the least half-current diameter is 0.47 nm at 10.9 mrad. The exponents therefore agree, but the prefactor depends on how probe size is defined. With rough typical values for chromatic blur and source size included, the quadrature estimate rises to 1.00 nm. Below about 11 keV, with the lens coefficients and energy spread held fixed, the chromatic disc exceeds the predicted minimum.

## Numerical check

```python
"""
Result under test: the smallest electron probe limited by diffraction and
spherical aberration scales as Cs**(1/4) * wavelength**(3/4).
Quadrature rule: d^2 = (a*lam/alpha)^2 + (b*Cs*alpha^3)^2, whose minimum is
    alpha_opt = (a/(sqrt(3)*b))**(1/4) * (lam/Cs)**(1/4)
    d_min     = 2*3**(-3/8) * a**(3/4) * b**(1/4) * Cs**(1/4) * lam**(3/4)
lam: wavelength, alpha: aperture semi-angle (rad), Cs: spherical-aberration
coefficient, a and b: blur coefficients, d: probe diameter.
Lengths inside the program are in nm, beam energies in eV.
The scaling is also tested by a wave-optical search for the smallest diameter
that holds half of the beam current, over both aperture and defocus.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid, cumulative_trapezoid
from scipy.optimize import brentq, minimize, minimize_scalar
from scipy.special import j0, j1, jn_zeros

MM = 1.0e6                                   # nm in one mm
REST_EV = const.m_e * const.c**2 / const.e


def wavelength(energy_ev):
    pc_ev = np.sqrt(energy_ev**2 + 2 * energy_ev * REST_EV)
    return const.h * const.c / const.e / pc_ev * 1e9


# Inputs: rough typical values for a Schottky field-emission microscope
energy = 20.0e3
cs = 2.0 * MM
cc = 2.0 * MM
energy_spread = 0.7
reduced_brightness = 5.0e7                   # A/(m^2 sr V)
current = 10.0e-12                           # A
c5 = 10.0 * MM
lam = wavelength(energy)

# Wavelength against momentum gamma*m*v
gamma = 1 + energy / REST_EV
speed = const.c * np.sqrt(1 - 1 / gamma**2)
assert abs(const.h / (gamma * const.m_e * speed) * 1e9 / lam - 1) < 1e-9
lam_nonrel = const.h / np.sqrt(2 * const.m_e * energy * const.e) * 1e9


# Diffraction: Fourier transform of a uniform disc, without Bessel functions
def disc_amplitude(u):
    """Amplitude at radius u*lam/alpha, equal to 1 on the axis."""
    value = quad(lambda p: np.cos(p)**2 * np.cos(2*np.pi*u*np.sin(p)),
                 -np.pi / 2, np.pi / 2)[0]
    return value / (np.pi / 2)


a = jn_zeros(1, 1)[0] / (2 * np.pi)
assert abs(brentq(disc_amplitude, 0.4, 0.8) - a) < 1e-8
for u_test in (0.2, 0.9):
    x_test = 2 * np.pi * u_test
    assert abs(disc_amplitude(u_test) - 2 * j1(x_test) / x_test) < 1e-9
airy_fwhm = 2 * brentq(lambda u: disc_amplitude(u)**2 - 0.5, 0.1, 0.5)


# The second moment of the Airy pattern grows in proportion to the cut-off
def airy_second_moment(cutoff):
    x = np.linspace(0, cutoff, 40001)
    return trapezoid(x * j1(x)**2, x)


moment_ratio = airy_second_moment(400.0) / airy_second_moment(200.0)
assert abs(moment_ratio - 2) < 0.03

# Spherical aberration: smallest disc that holds all rays, unit Cs and alpha
ray_angles = np.linspace(0, 1, 20001)
confusion = minimize_scalar(
    lambda shift: np.max(np.abs(ray_angles**3 - shift * ray_angles)),
    bounds=(0, 1.5), method="bounded", options={"xatol": 1e-9})
b = 0.5
assert abs(2 * confusion.fun - b) < 1e-5
assert abs(confusion.x - 0.75) < 1e-5


# Geometrical addition rule of power p, minimised numerically
def blur_terms(alpha, wave, c_s):
    return a * wave / alpha, b * c_s * alpha**3


def rule_size(alpha, wave, c_s, p=2):
    diffraction, spherical = blur_terms(alpha, wave, c_s)
    return (diffraction**p + spherical**p)**(1 / p)


def numeric_minimum(size_function):
    """Minimise over log(alpha) from 0.5 to 100 mrad."""
    found = minimize_scalar(lambda q: size_function(np.exp(q)),
                            bounds=(np.log(5e-4), np.log(0.1)),
                            method="bounded", options={"xatol": 1e-10})
    return np.exp(found.x), found.fun


def optimum(wave, c_s):
    angle = (a / (np.sqrt(3) * b))**0.25 * (wave / c_s)**0.25
    size = 2 * 3**(-3/8) * a**0.75 * b**0.25 * c_s**0.25 * wave**0.75
    return angle, size


for test_energy, test_cs in ((1e3, 5*MM), (energy, cs), (30e3, 0.5*MM)):
    test_lam = wavelength(test_energy)
    angle_num, size_num = numeric_minimum(
        lambda q: rule_size(q, test_lam, test_cs))
    angle_formula, size_formula = optimum(test_lam, test_cs)
    assert abs(angle_num / angle_formula - 1) < 1e-5
    assert abs(size_num / size_formula - 1) < 1e-9
    part_d, part_s = blur_terms(angle_num, test_lam, test_cs)
    assert abs(part_d / part_s - np.sqrt(3)) < 1e-4

length_unit = cs**0.25 * lam**0.75
prefactors = {}
for p in (1, 2, 4):
    prefactors[p] = (4/3)**(1/p) * 3**(1/(4*p)) * a**0.75 * b**0.25
    size_num = numeric_minimum(lambda q: rule_size(q, lam, cs, p))[1]
    assert abs(size_num / length_unit / prefactors[p] - 1) < 1e-8

alpha_opt, d_min = optimum(lam, cs)
d_diff, d_sph = blur_terms(alpha_opt, lam, cs)
penalty = {}
for s in (0.8, 1.25):
    penalty[s] = rule_size(s * alpha_opt, lam, cs) / d_min
    assert abs(penalty[s] - np.sqrt(0.75 / s**2 + s**6 / 4)) < 1e-9
assert penalty[1.25] > penalty[0.8]

# Wave optics: pupil radius is a fraction of alpha, u = r*alpha/lam
nodes, weights = np.polynomial.legendre.leggauss(200)
pupil = (nodes + 1) / 2
pupil_weight = weights / 2 * pupil


def make_kernel(u_max, count):
    u = np.linspace(0, u_max, count)
    return u, j0(2 * np.pi * np.outer(u, pupil)) * pupil_weight


near_kernel = make_kernel(3.0, 601)


def half_current_diameter(alpha, defocus, wave, c_s, kernel=near_kernel):
    u, matrix = kernel
    theta = alpha * pupil
    phase = 2*np.pi/wave * (c_s*theta**4/4 - defocus*theta**2/2)
    parts = matrix @ np.column_stack((np.cos(phase), np.sin(phase)))
    intensity = np.sum(parts**2, axis=1)
    # Parseval's theorem fixes the total current
    fraction = 8 * np.pi**2 * cumulative_trapezoid(intensity*u, u, initial=0)
    return 2 * np.interp(0.5, fraction, u) * wave / alpha


# Aberration-free limit against the encircled current of the Airy pattern
x_half = brentq(lambda x: 0.5 - j0(x)**2 - j1(x)**2, 0.5, 3.0)
airy_half = x_half / np.pi
wave_airy = half_current_diameter(0.01, 0.0, lam, 0.0) * 0.01 / lam
assert abs(wave_airy / airy_half - 1) < 1e-3
assert airy_fwhm < a and airy_half < a

# Strong-aberration limit against rays; edge diffraction leaves a few percent
wide_alpha = 0.020
ray_half = 2 * cs * (wide_alpha / np.sqrt(2))**3
wave_half = half_current_diameter(wide_alpha, 0.0, lam, cs,
                                  make_kernel(25.0, 2501))
assert abs(wave_half / ray_half - 1) < 0.05


def best_wave_probe(wave, c_s):
    """Search the same physical window for every wavelength and Cs."""
    angles = np.arange(4.0, 20.01, 0.5)      # mrad
    shifts = np.arange(0.0, 501.0, 10.0)     # nm

    def size(v):
        if not (3.0 < v[0] < 25.0):
            return 1e3
        return half_current_diameter(v[0]*1e-3, v[1]*100, wave, c_s)

    table = np.array([[size((q, f/100)) for f in shifts] for q in angles])
    fits = []
    for flat in np.argsort(table, axis=None)[:4]:
        i, j = np.unravel_index(flat, table.shape)
        fits.append(minimize(size, [angles[i], shifts[j]/100],
                             method="Nelder-Mead",
                             options={"xatol": 1e-4, "fatol": 1e-7}))
    best = min(fits, key=lambda fit: fit.fun)
    assert angles[0] < best.x[0] < angles[-1]
    assert 0 < best.x[1] * 100 < shifts[-1]
    return best.x[0] * 1e-3, best.x[1] * 100, best.fun


wave_alpha, wave_defocus, wave_min = best_wave_probe(lam, cs)
small_cs = best_wave_probe(lam, 0.5 * MM)[2]
large_cs = best_wave_probe(lam, 8.0 * MM)[2]
lam_5 = wavelength(5e3)
long_wave = best_wave_probe(lam_5, cs)[2]
exponent_cs = np.log(large_cs / small_cs) / np.log(16)
exponent_lam = np.log(long_wave / wave_min) / np.log(lam_5 / lam)
assert abs(exponent_cs - 0.25) < 0.002
assert abs(exponent_lam - 0.75) < 0.002
assert wave_min < d_min
at_rule = min(half_current_diameter(alpha_opt, f, lam, cs)
              for f in np.arange(0.0, 301.0, 1.0))
assert at_rule >= wave_min * (1 - 1e-4)


# Neglected effects
def chromatic(alpha, beam_energy):
    return cc * alpha * energy_spread / beam_energy


def source_image(alpha, beam_current):
    brightness = reduced_brightness * energy
    return 2 / (np.pi * alpha) * np.sqrt(beam_current / brightness) * 1e9


# Thin magnetic lens, non-relativistic approximation: focal length
# proportional to energy, so Cc = f
height = alpha_opt * cc
hits = [height * (1 - cc / (cc * (energy + shift) / energy))
        for shift in (-energy_spread / 2, energy_spread / 2)]
assert abs(abs(hits[1]-hits[0]) / chromatic(alpha_opt, energy) - 1) < 1e-6
d_chr = chromatic(alpha_opt, energy)
d_src = source_image(alpha_opt, current)
cone = 2 * np.pi * (1 - np.cos(alpha_opt))
spot_area = np.pi * (d_src * 1e-9)**2 / 4
recovered = reduced_brightness * energy * spot_area * cone
assert abs(recovered / current - 1) < 1e-4
current_equal = current * (d_min / d_src)**2
assert abs(source_image(alpha_opt, current_equal) / d_min - 1) < 1e-9
d_fifth = 2 * c5 * alpha_opt**5
assert d_fifth < 0.01 * d_min


def chromatic_excess(beam_energy):
    angle, size = optimum(wavelength(beam_energy), cs)
    return chromatic(angle, beam_energy) - size


crossover = brentq(chromatic_excess, 1e3, 30e3)
assert chromatic_excess(0.8*crossover) > 0 > chromatic_excess(1.2*crossover)
alpha_5, d_5 = optimum(lam_5, cs)
alpha_all, d_all = numeric_minimum(lambda q: np.sqrt(
    rule_size(q, lam, cs)**2 + chromatic(q, energy)**2
    + source_image(q, current)**2))
assert d_all > d_min

print(f"beam energy: {energy/1e3:.1f} keV")
print(f"spherical coefficient Cs: {cs/MM:.1f} mm")
print(f"chromatic coefficient Cc: {cc/MM:.1f} mm")
print(f"energy spread: {energy_spread:.1f} eV")
print(f"reduced brightness: {reduced_brightness:.1e} A/(m^2 sr V)")
print(f"probe current: {current*1e12:.1f} pA")
print(f"fifth-order coefficient C5: {c5/MM:.1f} mm")
print(f"wavelength: {lam:.6f} nm")
print(f"wavelength without relativity: {lam_nonrel:.6f} nm")
print(f"diffraction coefficient a: {a:.4f} (no unit)")
print(f"spherical coefficient b: {b:.4f} (no unit)")
print(f"Airy full width at half maximum: {airy_fwhm:.4f} lam/alpha")
print(f"Airy half-current diameter: {airy_half:.4f} lam/alpha")
print(f"Airy second moment, cut-off doubled: ratio {moment_ratio:.3f}")
print(f"length Cs^(1/4) lam^(3/4): {length_unit:.4f} nm")
print(f"angle (lam/Cs)^(1/4): {(lam/cs)**0.25*1e3:.3f} mrad")
print(f"optimum angle prefactor: {(a/(np.sqrt(3)*b))**0.25:.4f} (no unit)")
for p in prefactors:
    print(f"size prefactor, power p={p}: {prefactors[p]:.4f} (no unit)")
print(f"optimum aperture, quadrature: {alpha_opt*1e3:.3f} mrad")
print(f"diffraction blur at optimum: {d_diff:.4f} nm")
print(f"spherical blur at optimum: {d_sph:.4f} nm")
print(f"minimum probe, quadrature: {d_min:.4f} nm")
for s in penalty:
    print(f"size ratio at {s:.2f} of optimum aperture: {penalty[s]:.4f}")
print(f"wave optics, exponent of Cs: {exponent_cs:.4f}")
print(f"wave optics, exponent of wavelength: {exponent_lam:.4f}")
print(f"wave optics, best aperture: {wave_alpha*1e3:.2f} mrad")
print(f"wave optics, best defocus: {wave_defocus:.1f} nm")
print(f"wave optics, least half-current diameter: {wave_min:.4f} nm")
print(f"wave optics, size prefactor: {wave_min/length_unit:.4f} (no unit)")
print(f"half-current diameter at quadrature aperture: {at_rule:.4f} nm")
print(f"chromatic disc at quadrature optimum: {d_chr:.4f} nm")
print(f"source image at quadrature optimum: {d_src:.4f} nm")
print(f"current for source image = minimum: {current_equal*1e12:.1f} pA")
print(f"fifth-order bound at optimum: {d_fifth:.6f} nm")
print(f"aperture with chromatic and source: {alpha_all*1e3:.3f} mrad")
print(f"probe with chromatic and source: {d_all:.4f} nm")
print(f"energy where chromatic = minimum: {crossover/1e3:.2f} keV")
print(f"quadrature minimum at 5 keV: {d_5:.4f} nm")
print(f"chromatic disc at 5 keV optimum: {chromatic(alpha_5, 5e3):.4f} nm")
print("done: every assertion held")
```

Printed output:

```
beam energy: 20.0 keV
spherical coefficient Cs: 2.0 mm
chromatic coefficient Cc: 2.0 mm
energy spread: 0.7 eV
reduced brightness: 5.0e+07 A/(m^2 sr V)
probe current: 10.0 pA
fifth-order coefficient C5: 10.0 mm
wavelength: 0.008589 nm
wavelength without relativity: 0.008672 nm
diffraction coefficient a: 0.6098 (no unit)
spherical coefficient b: 0.5000 (no unit)
Airy full width at half maximum: 0.5145 lam/alpha
Airy half-current diameter: 0.5348 lam/alpha
Airy second moment, cut-off doubled: ratio 2.002
length Cs^(1/4) lam^(3/4): 1.0610 nm
angle (lam/Cs)^(1/4): 8.095 mrad
optimum angle prefactor: 0.9161 (no unit)
size prefactor, power p=1: 1.0183 (no unit)
size prefactor, power p=2: 0.7687 (no unit)
size prefactor, power p=4: 0.6679 (no unit)
optimum aperture, quadrature: 7.416 mrad
diffraction blur at optimum: 0.7063 nm
spherical blur at optimum: 0.4078 nm
minimum probe, quadrature: 0.8156 nm
size ratio at 0.80 of optimum aperture: 1.1124
size ratio at 1.25 of optimum aperture: 1.1974
wave optics, exponent of Cs: 0.2500
wave optics, exponent of wavelength: 0.7500
wave optics, best aperture: 10.87 mrad
wave optics, best defocus: 114.4 nm
wave optics, least half-current diameter: 0.4744 nm
wave optics, size prefactor: 0.4472 (no unit)
half-current diameter at quadrature aperture: 0.6227 nm
chromatic disc at quadrature optimum: 0.5191 nm
source image at quadrature optimum: 0.2715 nm
current for source image = minimum: 90.2 pA
fifth-order bound at optimum: 0.000448 nm
aperture with chromatic and source: 7.088 mrad
probe with chromatic and source: 0.9998 nm
energy where chromatic = minimum: 10.92 keV
quadrature minimum at 5 keV: 1.3791 nm
chromatic disc at 5 keV optimum: 2.4737 nm
done: every assertion held
```
